\section{Symmetry and scaling of antisymmetric exchange}

\subsection*{Conventions and Moriya rules}

Two identical magnetic sites carry classical spins $\mathbf S_i=S\mathbf n_i$, with $|\mathbf n_i|=1$ and $S$ dimensionless. Their bond energy is taken as
\begin{equation}
E=J\,\mathbf S_1\cdot\mathbf S_2+\mathbf D\cdot(\mathbf S_1\times\mathbf S_2),\qquad J\ge 0 .
\end{equation}
Positive $J$ favours antiparallel spins. Exchanging the site labels reverses $\mathbf D$.

A spatial operation with orthogonal matrix $R$ turns an axial vector by $Q=(\det R)R$, a proper rotation. Hence $Q\mathbf S_1\times Q\mathbf S_2=Q(\mathbf S_1\times\mathbf S_2)$, and invariance of $E$ requires
\begin{equation}
\mathbf D=\eta\,Q\mathbf D,
\end{equation}
where $\eta=-1$ if the operation exchanges the sites and $\eta=+1$ if it leaves each in place. The Moriya rules follow:
\begin{itemize}
\item Inversion at the midpoint: $Q=1$, $\eta=-1$, so $\mathbf D=0$.
\item Mirror bisecting the bond: $\eta=-1$ and $Q$ is a half turn about the bond, so $\mathbf D$ lies in the mirror.
\item Mirror containing the bond: $\eta=+1$ and $Q$ is a half turn about the mirror normal, so $\mathbf D$ is along that normal.
\item Twofold axis through the midpoint, perpendicular to the bond: $\eta=-1$, so $\mathbf D$ is normal to the axis.
\item $n$-fold axis along the bond, $n\ge2$: $\eta=+1$, so $\mathbf D$ is along the bond.
\end{itemize}

\subsection*{Keffer form}

Let one ligand bridge the sites, with the symmetry set by these three atoms alone. The vectors $\mathbf r_1,\mathbf r_2$ run from the ligand to the sites, have equal length $\ell$ and enclose the angle $\theta=\pi-\delta$. The plane of the atoms is a mirror containing the bond, so for $0<\delta<\pi$
\begin{equation}
\mathbf D=d(\theta)\,\mathbf r_1\times\mathbf r_2,\qquad |\mathbf r_1\times\mathbf r_2|=\ell^2\sin\delta .
\end{equation}
A half turn about the line joining the sites maps $\delta$ to $-\delta$ and reverses the normal component of $\mathbf D$, which is therefore odd in $\delta$. If it is analytic, $d$ is even, $d=d_0(1+a\delta^2+\dots)$, and the normal component is
\begin{equation}
D=d_0\ell^2\delta\left[1+\left(a-\tfrac16\right)\delta^2+\dots\right].
\end{equation}
With site separation $L=2\ell\cos(\delta/2)$ and ligand offset $h=\ell\sin(\delta/2)$, the cross product has magnitude $Lh$. At fixed $L$ and constant $d$, $D$ is thus strictly proportional to $h$.

\subsection*{Dimensionless groups}

The model used from here on assumes constant $d=d_0>0$ and $J=J_0\cos^2\delta$, for $0\le\delta\le\pi/2$. Since $d_0$ is an energy per area, the parameters form two groups, $\delta$ and
\begin{equation}
\kappa=\frac{d_0\ell^2}{J_0},\qquad x=\frac DJ=\kappa\,\frac{\sin\delta}{\cos^2\delta}.
\end{equation}
The spin length scales $E$ by $S^2$ and drops out of the directions.

As a bilinear form in $\mathbf n_1,\mathbf n_2$, $E/S^2$ has singular values $J$, $\sqrt{J^2+D^2}$ and $\sqrt{J^2+D^2}$. The minimum is therefore $-S^2\sqrt{J^2+D^2}$. For $D>0$ it is reached with both spins normal to $\mathbf D$, at an angle $\pi+\chi$ from $\mathbf S_1$ to $\mathbf S_2$, where $\tan\chi=x$. The net spin fraction is
\begin{equation}
m=\frac{|\mathbf S_1+\mathbf S_2|}{2S}=\sin\left(\tfrac12\arctan x\right).
\end{equation}

\subsection*{Limits}

Expansion in $x$ and in $1/x$ gives
\begin{align}
m&=\frac x2\left(1-\frac{3x^2}{8}+\dots\right), & x&\to0,\\
m&=\frac1{\sqrt2}\left(1-\frac1{2x}+\dots\right), & x&\to\infty .
\end{align}
At fixed $\delta$ strictly between $0$ and $\pi/2$, these are the limits of small and large $\kappa$.

At fixed $\kappa$, $x=\kappa\delta(1+5\delta^2/6+\dots)$ for small buckling, so
\begin{equation}
m=\frac{\kappa\delta}{2}\left[1+\left(\frac56-\frac{3\kappa^2}{8}\right)\delta^2+\dots\right].
\end{equation}
The correction changes sign at $\kappa=\sqrt{20}/3$. Near a right angle, with $\varepsilon=\pi/2-\delta$,
\begin{equation}
m=\frac1{\sqrt2}\left(1-\frac{\varepsilon^2}{2\kappa}+\dots\right).
\end{equation}

\subsection*{Crossover}

Define the crossover by $D=J$. Then $\sin^2\delta_*+\kappa\sin\delta_*-1=0$, and
\begin{equation}
\sin\delta_*=\frac{\sqrt{\kappa^2+4}-\kappa}{2}.
\end{equation}
Its limits are
\begin{align}
\frac\pi2-\delta_*&=\sqrt\kappa\left(1-\frac{\kappa}{12}+\dots\right), & \kappa&\to0,\\
\delta_*&=\frac1\kappa\left(1-\frac{5}{6\kappa^2}+\dots\right), & \kappa&\to\infty .
\end{align}
Weak antisymmetric exchange thus dominates within a window of width $\sqrt\kappa$ beside the right angle; strong antisymmetric exchange dominates once $\delta$ exceeds about $1/\kappa$.

\subsection*{Numbers for an Fe--O--Fe bridge}

Consider a model of one Fe--O--Fe bond between tilted octahedra in YFeO$_3$. The assumed parameters are $J_0=$ 5 meV, $\ell=$ 2.0 \AA, $d_0=$ 0.05 meV/\AA$^2$ and a buckling angle of 35$^\circ$. They give $\kappa=$ 0.0400, $J=$ 3.36 meV and $D=$ 0.115 meV. Each spin turns by 0.979 degrees from the antiparallel arrangement.

Two further angles, at the same $J_0$, $\ell$ and $d_0$, show the regimes:

\begin{center}
\begin{tabular}{cccc}
$\delta$ (degrees) & $D/J$ & $m$ & $\kappa\delta/2$\\ \hline
10 & 0.00716 & 0.00358 & 0.00349\\
35 & 0.0342 & 0.0171 & 0.0122\\
80 & 1.31 & 0.443 & 0.0279
\end{tabular}
\end{center}

The crossover lies at $\delta_*=$ 78.6 degrees. The first two rows lie below it, where isotropic exchange is the larger term; the last lies above it, where antisymmetric exchange is. These values belong to the isolated model bridge with the stated laws for $J$ and $d$.